# When a narrower emission cone makes a radiative cooler colder: a program that tests the result

```python
"""
Angular restriction of a radiative cooler under a horizontally uniform sky.

Result under test: a cooler emitting only within angle theta_c of the zenith
has less available power than a hemispherical one, yet can stagnate colder.
The sky band radiance S is taken to rise steadily from the zenith to E(T_AIR)
at the horizon. With a parasitic load, and a hemispherical cooler that stays
below T_AIR, the coldest cone is then unique, and at its edge S equals the
cooler band radiance E(T).
Symbols: x = sin^2(theta_c); A = mean of S over the cone, uniform in x;
T_AIR = air temperature; TAU = zenith optical depth of the window;
h = parasitic coefficient; q = constant extra load per area.
Radiances are in W/(m^2 sr), powers in W/m^2, temperatures in K.
"""
import numpy as np
from scipy.constants import h as H_PLANCK, c as C_LIGHT, k as K_B, sigma, pi
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expn

T_AIR, TAU, H_LOAD = 300.0, 0.2, 0.2
BAND = (8e-6, 13e-6)
HALF = pi / 2
GX, GW = np.polynomial.legendre.leggauss(50)
AX, AW = np.polynomial.legendre.leggauss(200)


def radiance(T, band=BAND, slope=False):
    """Planck radiance integrated over the band, or its T derivative."""
    half = 0.5 * (band[1] - band[0])
    lam = half * GX + 0.5 * (band[0] + band[1])
    temp = np.asarray(T, float)[..., None]
    y = H_PLANCK * C_LIGHT / (lam * K_B * temp)
    b = 2 * H_PLANCK * C_LIGHT**2 / lam**5 / np.expm1(y)
    if slope:
        b = b * y / (-np.expm1(-y)) / temp
    return (b @ GW) * half


E_AIR = float(radiance(T_AIR))


def sky_iso(mu):
    """Isothermal grey window at air temperature."""
    return E_AIR * (1 - np.exp(-TAU / mu))


def angular_moments(lo, hi, sky, profile=None):
    """Integrals of emissivity and emissivity*sky over projected solid angle."""
    th = 0.5 * (hi - lo) * AX + 0.5 * (hi + lo)
    w = AW * 0.5 * (hi - lo) * 2 * pi * np.sin(th) * np.cos(th)
    if profile is not None:
        w = w * profile(th)
    return w.sum(), (w * sky(np.cos(th))).sum()


def solve_temperature(area, absorbed, h, q, out_band=0.0):
    """Temperature at which the complete energy balance vanishes."""
    def outside(T):
        return sigma * T**4 - pi * radiance(T)

    def net(T):
        p = area * radiance(T) - absorbed - h * (T_AIR - T) - q
        if out_band:
            p += out_band * (outside(T) - outside(T_AIR))
        return p
    return brentq(net, 30.0, 900.0, xtol=1e-12, rtol=1e-14)


def stagnation(cone, sky=sky_iso, h=H_LOAD, q=0.0, leak=0.0, out_band=0.0):
    area, absorbed = angular_moments(0.0, cone, sky)
    if leak and cone < HALF:
        a2, s2 = angular_moments(cone, HALF, sky)
        area, absorbed = area + leak * a2, absorbed + leak * s2
    return solve_temperature(area, absorbed, h, q, out_band)


def brute_best(sky=sky_iso, h=H_LOAD, q=0.0):
    r = minimize_scalar(lambda a: stagnation(a, sky, h, q),
                        bounds=(0.02, HALF), method="bounded",
                        options={"xatol": 1e-9})
    return r.x, r.fun


def brightness_temperature(value):
    return brentq(lambda T: radiance(T) - value, 30.0, 900.0, xtol=1e-12)


# Closed forms for the isothermal grey window
def mean_sky(x):
    mu = max(np.sqrt(max(1 - x, 0.0)), 1e-12)
    return E_AIR * (1 - 2 * (expn(3, TAU) - mu**2 * expn(3, TAU / mu)) / x)


def outer_mean(x):
    return (mean_sky(1.0) - x * mean_sky(x)) / (1 - x)


def edge_rule_best(h, q):
    def gap(x):
        s = sky_iso(np.sqrt(1 - x))
        T = brightness_temperature(s)
        return pi * x * (s - mean_sky(x)) - q - h * (T_AIR - T)
    x = brentq(gap, 1e-5, 1 - 1e-7, xtol=1e-13)
    return np.arcsin(np.sqrt(x)), brightness_temperature(sky_iso(np.sqrt(1 - x)))


# Available power: angular quadrature against exponential integrals
angles = np.radians(np.linspace(3, 90, 175))
available = []
for a in angles:
    area, absorbed = angular_moments(0.0, a, sky_iso)
    available.append(area * E_AIR - absorbed)
    x = np.sin(a)**2
    assert abs(available[-1] - pi * x * (E_AIR - mean_sky(x))) < 1e-7
assert np.all(np.diff(available) > 0)

# Stagnation temperature has one turning point when a load is present
temps = np.array([stagnation(a) for a in angles])
assert np.count_nonzero(np.diff(np.sign(np.diff(temps)))) == 1
no_load = np.array([stagnation(a, h=0.0) for a in angles])
assert np.all(np.diff(no_load) > 0)
T_zenith = brightness_temperature(E_AIR * (1 - np.exp(-TAU)))
assert abs(stagnation(0.01, h=0.0) - T_zenith) < 0.01

# Slope of T with x, and response to load, against finite differences
def T_of_x(x, q=0.0):
    return stagnation(np.arcsin(np.sqrt(x)), q=q)


def stiffness(x, T):
    return pi * x * radiance(T, slope=True) + H_LOAD


for x in (0.2, 0.5, 0.9):
    T = T_of_x(x)
    numeric = (T_of_x(x + 1e-4) - T_of_x(x - 1e-4)) / 2e-4
    formula = pi * (sky_iso(np.sqrt(1 - x)) - radiance(T)) / stiffness(x, T)
    assert abs(numeric - formula) < 1e-4 * max(1, abs(formula))
    response = (T_of_x(x, 0.001) - T_of_x(x, -0.001)) / 0.002
    assert abs(response * stiffness(x, T) - 1) < 1e-5
T_hemi = stagnation(HALF)
slope_hemi = pi * (E_AIR - radiance(T_hemi)) / stiffness(1.0, T_hemi)
numeric = (T_hemi - T_of_x(1 - 1e-4)) / 1e-4
assert slope_hemi > 0 and abs(numeric / slope_hemi - 1) < 1e-3

# Edge rule against brute minimization, and widening with load
table = []
for h in (0.02, 0.2, 1.0, 8.0):
    a_brute, T_brute = brute_best(h=h)
    a_rule, T_rule = edge_rule_best(h, 0.0)
    assert abs(a_brute - a_rule) < 1e-4 and abs(T_brute - T_rule) < 1e-6
    table.append((h, a_brute, stagnation(HALF, h=h), T_brute))
assert np.all(np.diff([row[1] for row in table]) > 0)
q_angles = [brute_best(q=q)[0] for q in (0.0, 5.0, 20.0)]
assert np.all(np.diff(q_angles) > 0)
best, T_best = brute_best()
x_best = np.sin(best)**2

# No smooth angular profile beats the sharp cone
rng = np.random.default_rng(4)
for _ in range(200):
    centre, width = rng.uniform(0.2, 1.5), rng.uniform(0.03, 0.4)
    height = rng.uniform(0.5, 1.0)
    m = angular_moments(0, HALF, sky_iso,
                        lambda t: height / (1 + np.exp((t - centre) / width)))
    assert solve_temperature(*m, H_LOAD, 0.0) > T_best

# Load at which hemisphere and best cone are equally cold
T_cross = brightness_temperature(outer_mean(x_best))
q_cross = pi * (radiance(T_cross) - mean_sky(1.0)) - H_LOAD * (T_AIR - T_cross)
for a in (best, HALF):
    assert abs(stagnation(a, q=q_cross) - T_cross) < 1e-6
assert stagnation(best, q=q_cross + 5) > stagnation(HALF, q=q_cross + 5)
assert stagnation(best, q=q_cross - 5) < stagnation(HALF, q=q_cross - 5)

# Narrowest cone that is no warmer than the hemisphere
x_min = brentq(lambda x: outer_mean(x) - radiance(T_hemi), 1e-4, 0.9999)
a_min = np.arcsin(np.sqrt(x_min))
assert abs(stagnation(a_min) - T_hemi) < 1e-6
assert stagnation(0.9 * a_min) > T_hemi > stagnation(1.05 * a_min)

# Air cooling with height: temperature falls linearly with optical depth
DROP = 30.0
depth, depth_w = 0.5 * TAU * (GX + 1), 0.5 * TAU * GW
source_slope = -DROP / TAU * radiance(T_AIR - DROP * depth / TAU, slope=True)
E_TOP = float(radiance(T_AIR - DROP))


def sky_lapse(mu):
    m = np.asarray(mu, float)
    integral = np.exp(-depth / m[..., None]) @ (depth_w * source_slope)
    return E_AIR - E_TOP * np.exp(-TAU / m) + integral


for mu in (1.0, 0.5, 0.1):
    direct = quad(lambda t: radiance(T_AIR - DROP * t / TAU)
                  * np.exp(-t / mu) / mu, 0, TAU, epsabs=1e-11)[0]
    assert abs(direct - sky_lapse(mu)) < 1e-7
assert np.all(np.diff(sky_lapse(np.cos(np.radians(np.arange(0, 89))))) > 0)
a_lapse, T_lapse = brute_best(sky_lapse, q=2.0)
assert abs(radiance(T_lapse) / sky_lapse(np.cos(a_lapse)) - 1) < 1e-4

# Counterexample: an opaque lid 10 K warmer than the air below it
E_LID = float(radiance(T_AIR + 10))


def sky_lid(mu):
    return sky_iso(mu) + E_LID * np.exp(-TAU / mu)


lid_hemi, lid_cone = stagnation(HALF, sky_lid), stagnation(best, sky_lid)
assert lid_cone > lid_hemi > T_AIR

# Neglected effects
OZONE_BAND, OZONE_TAU, OZONE_T = (9.4e-6, 9.9e-6), 0.7, 230.0
E_OZONE = float(radiance(OZONE_T, OZONE_BAND))
COVER, LEAK, OUT_BAND, SUN = 0.1, 0.05, 0.02, 10.0


def sky_ozone(mu):
    return sky_iso(mu) + E_OZONE * np.exp(-TAU / mu) * (1 - np.exp(-OZONE_TAU / mu))


def sky_cover(mu):
    return (1 - COVER) * sky_iso(mu) + COVER * E_AIR


variants = [
    (f"window absorptance {COVER}", dict(sky=sky_cover)),
    (f"emissivity {LEAK} outside cone", dict(leak=LEAK)),
    (f"emissivity {OUT_BAND} outside band", dict(out_band=OUT_BAND)),
    ("these three together", dict(sky=sky_cover, leak=LEAK, out_band=OUT_BAND)),
    (f"ozone 9.4-9.9 um, depth {OZONE_TAU}, {OZONE_T:.0f} K", dict(sky=sky_ozone)),
    (f"air {DROP:.0f} K colder at absorber top", dict(sky=sky_lapse)),
    (f"absorbed sunlight {SUN:.0f} W/m2", dict(q=SUN)),
]
EDGE = np.radians(3.0)
soft = angular_moments(0, HALF, sky_iso,
                       lambda t: 1 / (1 + np.exp((t - best) / EDGE)))
T_soft = solve_temperature(*soft, H_LOAD, 0.0)
EARTH_KM, SCALE_KM = 6400.0, 2.0
horizon_mass = np.sqrt(pi * EARTH_KM / (2 * SCALE_KM))

# Output
deg = np.degrees
print(f"Air temperature {T_AIR:.0f} K; band 8-13 um; zenith depth {TAU}")
print(f"Parasitic coefficient h = {H_LOAD} W/(m2 K); q = 0 W/m2")
print(f"Zenith transmittance {np.exp(-TAU):.4f}")
print(f"Band emission pi*E at air temperature {pi*E_AIR:.2f} W/m2")
print(f"Hemispherical mean sky A(1)/E(Tair) {mean_sky(1.0)/E_AIR:.4f}")
print("Cone angle (deg), available power (W/m2), T (K), T at h=0 (K):")
for d in (10, 20, 30, 45, 60, 75, 90):
    a = np.radians(d)
    area, absorbed = angular_moments(0, a, sky_iso)
    print(f"  {d:2d}  {area*E_AIR-absorbed:7.2f}  {stagnation(a):7.2f}"
          f"  {stagnation(a, h=0.0):7.2f}")
print(f"Zero-load zenith limit {T_zenith:.2f} K")
print(f"Slope dT/dx at the hemisphere {slope_hemi:.2f} K")
print(f"Best cone angle {deg(best):.2f} deg; x = {x_best:.4f}")
print(f"T best cone {T_best:.2f} K; hemisphere {T_hemi:.2f} K")
print(f"Temperature gain {T_hemi-T_best:.2f} K")
print(f"Edge sky S/E(Tair) {sky_iso(np.cos(best))/E_AIR:.4f}")
print(f"Cooler E(T)/E(Tair) at best cone {radiance(T_best)/E_AIR:.4f}")
print(f"Cone mean sky A/E(Tair) {mean_sky(x_best)/E_AIR:.4f}")
print(f"Parasitic load at best cone {H_LOAD*(T_AIR-T_best):.2f} W/m2")
P_best = pi * x_best * (E_AIR - mean_sky(x_best))
print(f"Available power: best cone {P_best:.2f}, hemisphere {available[-1]:.2f} W/m2")
print(f"Narrowest helpful cone {deg(a_min):.2f} deg")
print(f"Crossover: T {T_cross:.2f} K at useful load {q_cross:.2f} W/m2")
print(f"Response dT/dq: cone {1/stiffness(x_best, T_best):.3f},"
      f" hemisphere {1/stiffness(1.0, T_hemi):.3f} K m2/W")
print("h (W/m2/K), best angle (deg), T hemisphere, T best, gain (K):")
for h, a, Th, Tb in table:
    print(f"  {h:4.2f}  {deg(a):6.2f}  {Th:7.2f}  {Tb:7.2f}  {Th-Tb:7.3f}")
print("Best angle for q = 0, 5, 20 W/m2: "
      + ", ".join(f"{deg(a):.2f}" for a in q_angles) + " deg")
print(f"Warm lid (+10 K): hemisphere {lid_hemi:.2f} K, cone {lid_cone:.2f} K")
print("Neglected effects at the same cone: T hemisphere, T cone, gain (K):")
for name, options in variants:
    Th, Tc = stagnation(HALF, **options), stagnation(best, **options)
    print(f"  {name}: {Th:.2f}, {Tc:.2f}, {Th-Tc:.2f}")
print(f"  soft edge, logistic width 3 deg: T cone {T_soft:.2f} K")
print(f"Curved Earth ({EARTH_KM:.0f} km, absorber scale height {SCALE_KM:.0f} km):")
print(f"  horizon air mass {horizon_mass:.1f},"
      f" transmittance {np.exp(-TAU*horizon_mass):.1e}")
print("PASS")
```

Running it gives:

```
Air temperature 300 K; band 8-13 um; zenith depth 0.2
Parasitic coefficient h = 0.2 W/(m2 K); q = 0 W/m2
Zenith transmittance 0.8187
Band emission pi*E at air temperature 147.97 W/m2
Hemispherical mean sky A(1)/E(Tair) 0.2961
Cone angle (deg), available power (W/m2), T (K), T at h=0 (K):
  10     3.65   286.28   219.41
  20    14.08   267.34   220.15
  30    29.86   254.88   221.39
  45    58.54   245.60   224.24
  60    85.12   243.08   228.36
  75   101.18   244.57   233.67
  90   104.15   247.05   237.84
Zero-load zenith limit 219.17 K
Slope dT/dx at the hemisphere 65.26 K
Best cone angle 60.71 deg; x = 0.7606
T best cone 243.08 K; hemisphere 247.05 K
Temperature gain 3.97 K
Edge sky S/E(Tair) 0.3355
Cooler E(T)/E(Tair) at best cone 0.3355
Cone mean sky A/E(Tair) 0.2344
Parasitic load at best cone 11.38 W/m2
Available power: best cone 86.17, hemisphere 104.15 W/m2
Narrowest helpful cone 41.43 deg
Crossover: T 260.57 K at useful load 21.13 W/m2
Response dT/dq: cone 0.923, hemisphere 0.697 K m2/W
h (W/m2/K), best angle (deg), T hemisphere, T best, gain (K):
  0.02   38.77   238.97   227.25   11.718
  0.20   60.71   247.05   243.08    3.972
  1.00   74.54   264.68   264.01    0.666
  8.00   83.88   289.81   289.79    0.014
Best angle for q = 0, 5, 20 W/m2: 60.71, 64.44, 71.70 deg
Warm lid (+10 K): hemisphere 306.60 K, cone 307.00 K
Neglected effects at the same cone: T hemisphere, T cone, gain (K):
  window absorptance 0.1: 254.00, 250.66, 3.33
  emissivity 0.05 outside cone: 247.05, 243.33, 3.72
  emissivity 0.02 outside band: 249.11, 245.93, 3.19
  these three together: 255.70, 253.17, 2.53
  ozone 9.4-9.9 um, depth 0.7, 230 K: 248.12, 244.17, 3.95
  air 30 K colder at absorber top: 240.81, 237.92, 2.89
  absorbed sunlight 10 W/m2: 253.73, 251.82, 1.91
  soft edge, logistic width 3 deg: T cone 243.33 K
Curved Earth (6400 km, absorber scale height 2 km):
  horizon air mass 70.9, transmittance 6.9e-07
PASS
```
